# Perturbative spin–orbit coupling between TDDFT states, checked against two-component response: a numerical check

```python
# Perturbative spin-orbit coupling (SOC) in TDA-TDDFT versus two-component (2c) TDA, Si2+ ion.
# Operator: lam*h, h = sum_k eta^k sigma_k/2, eta^k = xi(r) l_k, xi = (alpha^2/2)(Z-N(r))/r^3.
# State interaction (SI): diagonalise diag(0,w_S,w_T)+lam*h over ground, singlet, triplet TDA states:
#   <S|h|T,l>=(vv-oo)^l/2, <T',m|h|T,l>=(i/2)eps_mkl(vv+oo)^k, <0|h|T,l>=sum eta^l_ia y_ia/sqrt2
# Tested: dA_2c/dlam = A_SO + A_relax (kernel change from kappa_ai=h_ai/(e_i-e_a)); the borrowed
# strength f(3P1) ~ lam^2 follows from first-order amplitudes; Lande pattern; 2x2 closed form.
# i,j occupied, a,b virtual; Wn = Coulomb+(fuu+fud)/2, Wm = (fuu-fud)/2; atomic units inside.
import numpy as np
from scipy.constants import physical_constants as pc, alpha
from scipy.integrate import cumulative_trapezoid
from pyscf import gto, dft, scf as pscf, tdscf
from pyscf.dft import libxc, numint

pscf.hf.MUTE_CHKFILE = True
CM = pc['hartree-inverse meter relationship'][0] / 100
TAU = pc['atomic unit of time'][0]
XC, Z = 'LDA,VWN', 14
basis = [b for b in gto.basis.load('cc-pvtz', 'Si') if b[0] < 3]
mol = gto.M(atom='Si 0 0 0', basis={'Si': basis}, charge=2, verbose=0)
mf = dft.RKS(mol, xc=XC)
mf.chkfile = None
mf.grids.atom_grid = {'Si': (80, 50)}
mf.grids.prune = None
mf.small_rho_cutoff = 0
mf.grids.build()
mf.conv_tol = 1e-11
mf.kernel()
n, no = mol.nao, mol.nelectron // 2
nv = n - no
ns = no * nv
xyz, w = mf.grids.coords, mf.grids.weights
ao = numint.eval_ao(mol, xyz, deriv=1)
eri_ao, hcore_ao = mol.intor('int2e').reshape(n, n, n, n), mf.get_hcore()
i0, i1 = np.tril_indices(n)
half = np.where(i0 == i1, 0.5, 1.0)
pauli = np.array([[[1, 0], [0, 1]], [[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
occ = np.r_[0:no, n:n + no]
vir = np.r_[no:n, n + no:2 * n]
unit = np.eye(2 * n, dtype=complex)
G = {}

def integrals(mo):
    G['phi'] = ao[0] @ mo
    G['P'] = G['phi'][:, i0] * G['phi'][:, i1]
    e = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri_ao, mo, mo, mo, mo, optimize=True)
    G['eri'] = e[i0, i1][:, i0, i1]
    G['h'] = mo.T @ hcore_ao @ mo

def density(Co):
    c = Co.reshape(2, n, -1)
    rho = sum((abs(G['phi'] @ c[s]) ** 2).sum(1) for s in range(2))
    return rho, np.einsum('xpj,xqj->pq', c.conj(), c).real

def potential(Co):
    rho, D = density(Co)
    vp = G['eri'] @ ((D[i0, i1] + D[i1, i0]) * half) + G['P'].T @ (w * libxc.eval_xc(XC, rho, spin=0, deriv=1)[1][0])
    V = np.zeros((n, n))
    V[i0, i1] = vp
    V[i1, i0] = vp
    return V

def scf2c(pert, V):
    for it in range(400):
        F = np.kron(np.eye(2), G['h'] + V) + pert
        C = np.linalg.eigh(F)[1]
        Vn = potential(C[:, :2 * no])
        if abs(Vn - V).max() < 1e-10:
            return F, C, Vn
        V = 0.5 * (V + Vn)
    raise AssertionError('2c SCF not converged')

def kernels(rho):
    f = libxc.eval_xc(XC, (rho / 2, rho / 2), spin=1, deriv=2)[2][0]
    P = G['P']
    Wn = G['eri'] + P.T @ (P * (w * (f[:, 0] + f[:, 1]) / 2)[:, None])
    Wm = P.T @ (P * (w * (f[:, 0] - f[:, 1]) / 2)[:, None])
    return [Wn, Wm, Wm, Wm]

def trans(Co, Cv):  # packed charge and magnetisation transition densities of pairs (j,b)
    co, cv, out = Co.reshape(2, n, -1).conj(), Cv.reshape(2, n, -1), []
    for s in range(4):
        M = np.einsum('xpj,xqb->jbpq', co, np.einsum('xy,yqb->xqb', pauli[s], cv)).reshape(-1, n, n)
        out.append((M[:, i0, i1] + M[:, i1, i0]) * half)
    return out

def fock_part(Foo, Fvv):
    return np.kron(np.eye(len(Foo)), Fvv) - np.kron(Foo.T, np.eye(len(Fvv)))

# scalar reference, polished to self-consistency with the routines above
mo = mf.mo_coeff
integrals(mo)
V = scf2c(0 * unit, potential(unit[:, occ]))[2]
mo = mo @ np.linalg.eigh(G['h'] + V)[1]
integrals(mo)
V0 = potential(unit[:, occ])
eps = np.diag(G['h'] + V0).copy()
assert abs(G['h'] + V0 - np.diag(eps)).max() < 1e-8
rho0, D0 = density(unit[:, occ])

# SOC operator by quadrature, checked against analytic integrals (overall library sign is free)
lnr = np.linspace(np.log(1e-6), np.log(30.0), 20000)
line = np.zeros((lnr.size, 3))
line[:, 2] = np.exp(lnr)
rho_line = 2 * ((numint.eval_ao(mol, line) @ mo[:, :no]) ** 2).sum(1)
Nr = cumulative_trapezoid(4 * np.pi * np.exp(3 * lnr) * rho_line, lnr, initial=0)
assert abs(Nr[-1] - mol.nelectron) < 1e-5
r = np.maximum(np.linalg.norm(xyz, axis=1), 1e-12)
rxg = [xyz[:, (k + 1) % 3, None] * ao[1 + (k + 2) % 3] - xyz[:, (k + 2) % 3, None] * ao[1 + (k + 1) % 3] for k in range(3)]
quad = lambda g: np.array([ao[0].T @ (rxg[k] * (w * g)[:, None]) for k in range(3)])
Mnuc, Mel = quad(Z / r ** 3), quad(np.interp(np.log(r), lnr, Nr) / r ** 3)
refn = mol.intor('int1e_pnucxp', comp=3)
refe = np.einsum('kpqrs,rs->kpq', mol.intor('int2e_p1vxp1', comp=3).reshape(3, n, n, n, n), 2 * mo[:, :no] @ mo[:, :no].T)
for a_, b_ in ((Mnuc, refn), (Mel, refe)):
    assert min(np.linalg.norm(a_ - b_), np.linalg.norm(a_ + b_)) < 1e-4 * np.linalg.norm(b_)
Mso = np.einsum('pi,kpq,qj->kij', mo, Mnuc - Mel, mo)
eta = -0.25j * alpha ** 2 * (Mso - Mso.transpose(0, 2, 1))
hso = sum(np.kron(pauli[k + 1] / 2, eta[k]) for k in range(3))
zeta = lambda p: 2 * np.linalg.eigvalsh(hso[np.ix_(np.r_[p, p + n], np.r_[p, p + n])])[-1]
rmo = np.einsum('pi,kpq,qj->kij', mo, mol.intor('int1e_r'), mo)
rp = rmo[:, i0, i1]

# scalar singlet and triplet TDA
W0 = kernels(rho0)
pair = np.array([a * (a + 1) // 2 + i for i in range(no) for a in range(no, n)])
de = (eps[None, no:] - eps[:no, None]).ravel()
wS, X = np.linalg.eigh(np.diag(de) + 2 * W0[0][np.ix_(pair, pair)])
wT, Y = np.linalg.eigh(np.diag(de) + 2 * W0[1][np.ix_(pair, pair)])
X, Y = X.T.reshape(ns, no, nv), Y.T.reshape(ns, no, nv)
for singlet, mine in ((True, wS), (False, wT)):
    td = tdscf.rks.TDA(mf)
    td.singlet, td.nstates = singlet, 3
    assert abs(min(td.kernel()[0]) - mine[0]) < 1e-5
    assert np.ptp(mine[:3]) < 1e-8

# SI matrices from the spatial formulas; order: ground, S, Tx, Ty, Tz
vv = lambda x, o, y: np.einsum('Iia,ab,Jib->IJ', x, o[no:, no:], y, optimize=True)
oo = lambda x, o, y: np.einsum('Iia,ji,Jja->IJ', x, o[:no, :no], y, optimize=True)
blk = lambda b: slice(1 + b * ns, 1 + (b + 1) * ns)
H = np.zeros((4 * ns + 1, 4 * ns + 1), complex)
R = np.zeros((3, 4 * ns + 1, 4 * ns + 1))
for l in range(3):
    H[blk(0), blk(l + 1)] = 0.5 * (vv(X, eta[l], Y) - oo(X, eta[l], Y))
    H[blk(l + 1), blk(0)] = H[blk(0), blk(l + 1)].conj().T
    H[0, blk(l + 1)] = np.einsum('ia,Jia->J', eta[l][:no, no:], Y) / np.sqrt(2)
    H[blk(l + 1), 0] = H[0, blk(l + 1)].conj()
    tt = 0.5j * (vv(Y, eta[l], Y) + oo(Y, eta[l], Y))
    m, q = (l + 2) % 3, (l + 1) % 3   # eps_{m l q} = +1
    H[blk(m + 1), blk(q + 1)], H[blk(q + 1), blk(m + 1)] = tt, -tt
    R[l][0, blk(0)] = R[l][blk(0), 0] = np.sqrt(2) * np.einsum('ia,Jia->J', rmo[l][:no, no:], X)
    R[l][blk(0), blk(0)] = vv(X, rmo[l], X) - oo(X, rmo[l], X)
    for b in (1, 2, 3):
        R[l][blk(b), blk(b)] = vv(Y, rmo[l], Y) - oo(Y, rmo[l], Y)
w0 = np.r_[0, wS, wT, wT, wT]
Q = np.hstack([np.einsum('ts,Iia->sitaI', pauli[s], Y if s else X).reshape(4 * ns, ns) for s in range(4)]) / np.sqrt(2)
A_so = fock_part(hso[np.ix_(occ, occ)], hso[np.ix_(vir, vir)])
assert abs(Q.conj().T @ A_so @ Q - H[1:, 1:]).max() < 1e-12

# first-order orbital relaxation of the 2c problem
e2 = np.tile(eps, 2)
kap = np.zeros_like(hso)
kap[np.ix_(vir, occ)] = hso[np.ix_(vir, occ)] / (e2[occ][None, :] - e2[vir][:, None])
kap[np.ix_(occ, vir)] = hso[np.ix_(occ, vir)] / (e2[vir][None, :] - e2[occ][:, None])
T0 = trans(unit[:, occ], unit[:, vir])
T1 = [a_ + b_ for a_, b_ in zip(trans(kap[:, occ], unit[:, vir]), trans(unit[:, occ], kap[:, vir]))]
WT0 = [W0[s] @ T0[s].T for s in range(4)]
A0 = fock_part(np.diag(e2[occ]), np.diag(e2[vir])) + sum(T0[s].conj() @ WT0[s] for s in range(4))
assert abs(Q.conj().T @ A0 @ Q - np.diag(w0[1:])).max() < 1e-9
A_rel = sum(T1[s].conj() @ WT0[s] for s in range(4))
A_rel = A_rel + A_rel.conj().T
d0, d1 = rp @ T0[0].T, rp @ T1[0].T

def solve(A, d):
    E, c = np.linalg.eigh(A)
    return E, 2 / 3 * E * (abs(d @ c) ** 2).sum(0)

def two_component(lam):
    F, C, _ = scf2c(lam * hso, V0)
    al = []
    for c, rows in ((C[:, :2 * no], occ), (C[:, 2 * no:], vir)):
        u, _, vh = np.linalg.svd(c[rows])
        al.append(c @ vh.conj().T @ u.conj().T)
    Co, Cv = al
    rho, D = density(Co)
    c = Co.reshape(2, n, -1)
    assert abs(np.einsum('xpj,kxy,yqj->kpq', c.conj(), pauli[1:], c).real).max() < 1e-9  # m = 0
    W, T = kernels(rho), trans(Co, Cv)
    A = fock_part(Co.conj().T @ F @ Co, Cv.conj().T @ F @ Cv) + sum(T[s].conj() @ W[s] @ T[s].T for s in range(4))
    return A, rp @ T[0].T, D

def state_interaction(lam):
    E, c = np.linalg.eigh(np.diag(w0) + lam * H)
    mu = np.array([c[:, 0].conj() @ R[k] @ c[:, 1:] for k in range(3)])
    return E[1:] - E[0], 2 / 3 * (E[1:] - E[0]) * (abs(mu) ** 2).sum(0), E[0]

lam = 0.1
(Ap, dp, Dp), (Am, dm, Dm), (A1, dd1, D1) = two_component(lam), two_component(-lam), two_component(1.0)
err_full = abs((Ap - Am) / (2 * lam) - A_so - A_rel).max()
assert err_full < 1e-7 and err_full < 0.01 * abs(A_rel).max()
assert abs((dp - dm) / (2 * lam) - d1).max() < 1e-3 * abs(d1).max()
dens_ratio = np.linalg.norm(D1 - D0) / np.linalg.norm(Dp - D0)
assert abs(dens_ratio * lam ** 2 - 1) < 0.05

# Lande pattern and 12-state model
t9 = np.array([1 + (l + 1) * ns + I for l in range(3) for I in range(3)])
s3, sall, tall = np.arange(1, 4), np.arange(1, ns + 1), np.arange(ns + 1, 4 * ns + 1)
pattern = np.array([-2.0, -1, -1, -1, 1, 1, 1, 1, 1])
eT, cT = np.linalg.eigh(H[np.ix_(t9, t9)])
AL = eT[-1]
assert abs(eT - AL * pattern).max() < 1e-9
Hrel = np.zeros_like(H)
Hrel[1:, 1:] = Q.conj().T @ A_rel @ Q
e2c1 = np.linalg.eigvalsh((H + Hrel)[np.ix_(t9, t9)])
AL2 = e2c1[-1]
assert abs(e2c1 - AL2 * pattern).max() < 1e-9
cJ = cT[:, 1:4]
sv = np.linalg.svd(H[np.ix_(s3, t9)] @ cJ)[1]
Vst = sv[0]
Vst2 = np.linalg.svd((H + Hrel)[np.ix_(s3, t9)] @ cJ)[1][0]
assert np.ptp(sv) < 1e-10 and abs(H[np.ix_(s3, t9)] @ cT[:, [0, 4, 5, 6, 7, 8]]).max() < 1e-10
dS = R[:, 0, :]
fS = 2 / 3 * wS[0] * (dS[:, s3] ** 2).sum()
gap = wS[0] - wT[0] + AL
theta = 0.5 * np.arctan2(2 * Vst, gap)
Elow = wT[0] - AL + gap / 2 - np.sqrt(gap ** 2 / 4 + Vst ** 2)
f22 = fS * Elow / wS[0] * np.sin(theta) ** 2
s12 = np.r_[s3, t9]
E12, f12 = solve((np.diag(w0) + H)[np.ix_(s12, s12)], dS[:, s12])
assert abs(f12[:9].sum() / f22 - 1) < 1e-6 and abs(E12[1] - Elow) < 1e-9

# first-order amplitudes of the three J=1 components
borrow = lambda M, s: (dS[:, s] / (wT[0] - w0[s])) @ M[np.ix_(s, t9)] @ cJ
mu_main = borrow(H, s3)
mu_other = borrow(H, sall) - mu_main
mu_dirSI = np.array([-(H[0, tall] / w0[tall]) @ R[k][np.ix_(tall, t9)] @ cJ for k in range(3)])
mu_rel = borrow(Hrel, sall)
mu_dir2c = d1 @ Q[:, t9 - 1] @ cJ
osc = lambda mu: 2 / 3 * wT[0] * (abs(mu) ** 2).sum()
share = lambda mu: 100 * np.vdot(mu_main, mu).real / np.vdot(mu_main, mu_main).real
f1_SI, f1_2c = osc(mu_main + mu_other + mu_dirSI), osc(mu_main + mu_other + mu_rel + mu_dir2c)
lim_SI = (state_interaction(lam)[1][:9].sum() + state_interaction(-lam)[1][:9].sum()) / (2 * lam ** 2)
lim_2c = (solve(Ap, dp)[1][:9].sum() + solve(Am, dm)[1][:9].sum()) / (2 * lam ** 2)
assert abs(lim_SI / f1_SI - 1) < 1e-4 and abs(lim_2c / f1_2c - 1) < 1e-4
assert abs(lim_2c - f1_2c) < 0.1 * abs(lim_2c - f1_SI)

# physical coupling strength
Esi, fsi, Eg = state_interaction(1.0)
Eg2 = -(abs(H[0, tall]) ** 2 / w0[tall]).sum()
assert abs(Eg / Eg2 - 1) < 0.02          # third order ~ zeta_2p / core excitation energy
Ecs, fcs = solve(A0 + A_so + A_rel, d0 + d1)
E2c, f2c = solve(A1, dd1)
assert max(np.ptp(E2c[1:4]), np.ptp(E2c[4:9]), np.ptp(E2c[9:12])) < 1e-8
assert f2c[0] + f2c[4:9].sum() < 1e-8 * f2c[1:4].sum()
assert abs(fcs[1:4].sum() / f2c[1:4].sum() - 1) < 0.02   # missing second-order spinor shifts

print(f"Si2+ LDA(VWN5)/cc-pVTZ without f: {n} AOs, {ns} spatial and {4*ns} spinor excitations")
print(f"eps(2p), eps(3s), eps(3p) = {eps[2]:.5f}, {eps[no-1]:.5f}, {eps[no]:.5f} hartree")
print(f"hartree = {CM:.2f} cm^-1")
print(f"zeta_2p = {zeta(np.arange(2, 5))*CM:.1f} cm^-1")
print(f"zeta_3p = {zeta(np.arange(no, no+3))*CM:.2f} cm^-1")
print(f"largest |kappa_ai| = {abs(kap).max():.3e}")
print(f"scalar w(3P) = {wT[0]*CM:.1f} cm^-1, w(1P) = {wS[0]*CM:.1f} cm^-1")
print(f"scalar gap w(1P)-w(3P) = {(wS[0]-wT[0])*CM:.1f} cm^-1")
print(f"3s->3p weight: triplet {(Y[0][no-1,:3]**2).sum():.4f}, singlet {(X[0][no-1,:3]**2).sum():.4f}")
print(f"scalar f(1P) = {fS:.4f}")
print(f"Lande A_L: SI {AL*CM:.2f} cm^-1, with relaxation {AL2*CM:.2f} cm^-1")
print(f"V(1P1,3P1): SI {Vst*CM:.2f} cm^-1, with relaxation {Vst2*CM:.2f} cm^-1")
print(f"V/(sqrt2 A_L) in SI = {Vst/(np.sqrt(2)*AL):.4f}")
print(f"2x2 model: gap = {gap*CM:.1f} cm^-1, theta = {theta:.5e} rad, sin^2 = {np.sin(theta)**2:.4e}")
print(f"2x2 model: E_low = {Elow*CM:.2f} cm^-1, push-down = {(wT[0]-AL-Elow)*CM:.3f} cm^-1")
print(f"2x2 model: f(3P1) = {f22:.4e}")
print(f"max|A_SO| = {abs(A_so).max():.3e}, max|A_relax| = {abs(A_rel).max():.3e} hartree")
print(f"finite-difference error of A_SO+A_relax (lam={lam}) = {err_full:.1e} hartree")
print(f"real spin-summed density-matrix change ratio lam=1 / lam={lam}: {dens_ratio:.2f}")
print(f"first-order f from 3s3p 1P alone = {osc(mu_main):.4e}")
print(f"amplitude share, other singlets = {share(mu_other):.3f} %")
print(f"amplitude share, SI ground-state mixing = {share(mu_dirSI):.3f} %")
print(f"amplitude share, 2c direct dipole d1 = {share(mu_dir2c):.3f} %")
print(f"amplitude share, kernel relaxation = {share(mu_rel):.3f} %")
print(f"f/lam^2 SI: formula {f1_SI:.5e}, diagonalised {lim_SI:.5e}")
print(f"f/lam^2 2c: formula {f1_2c:.5e}, self-consistent {lim_2c:.5e}")
print(f"SI ground shift = {Eg*CM:.3f} cm^-1, second order {Eg2*CM:.3f} cm^-1")
for name, E, f in (('SI', Esi, fsi), ('corrected SI', Ecs, fcs), ('2c', E2c, f2c)):
    print(f"{name}: 3P0 {E[0]*CM:.2f}, 3P1 {E[1]*CM:.2f}, 3P2 {E[4]*CM:.2f}, 1P1 {E[9]*CM:.2f} cm^-1")
    print(f"{name}: intervals 1-0 {(E[1]-E[0])*CM:.2f}, 2-1 {(E[4]-E[1])*CM:.2f} cm^-1, ratio {(E[4]-E[1])/(E[1]-E[0]):.4f}")
    print(f"{name}: f(3P1) = {f[1:4].sum():.4e}, f(1P1) = {f[9:12].sum():.5f}")
    rate = 2 * alpha ** 3 * E[1] ** 2 * f[1:4].sum() / 3 / TAU
    print(f"{name}: wavelength {1e7/(E[1]*CM):.1f} nm, rate {rate:.4e} s^-1, lifetime {1e6/rate:.1f} us")
print(f"f(3P1) error versus 2c: SI {100*(fsi[1:4].sum()/f2c[1:4].sum()-1):.2f} %")
print(f"f(3P1) error versus 2c: corrected SI {100*(fcs[1:4].sum()/f2c[1:4].sum()-1):.2f} %")
print(f"f(3P1) error versus 2c: 2x2 model {100*(f22/f2c[1:4].sum()-1):.2f} %")
print("all tests passed")
```

Running it gives:

```
Si2+ LDA(VWN5)/cc-pVTZ without f: 27 AOs, 126 spatial and 504 spinor excitations
eps(2p), eps(3s), eps(3p) = -4.30470, -1.05069, -0.75841 hartree
hartree = 219474.63 cm^-1
zeta_2p = 3289.2 cm^-1
zeta_3p = 271.27 cm^-1
largest |kappa_ai| = 8.490e-04
scalar w(3P) = 53798.3 cm^-1, w(1P) = 88460.0 cm^-1
scalar gap w(1P)-w(3P) = 34661.8 cm^-1
3s->3p weight: triplet 0.9992, singlet 0.9907
scalar f(1P) = 2.2512
Lande A_L: SI 139.73 cm^-1, with relaxation 141.44 cm^-1
V(1P1,3P1): SI 176.18 cm^-1, with relaxation 175.30 cm^-1
V/(sqrt2 A_L) in SI = 0.8916
2x2 model: gap = 34801.5 cm^-1, theta = 5.06230e-03 rad, sin^2 = 2.5627e-05
2x2 model: E_low = 53657.63 cm^-1, push-down = 0.892 cm^-1
2x2 model: f(3P1) = 3.4994e-05
max|A_SO| = 7.220e-03, max|A_relax| = 1.351e-04 hartree
finite-difference error of A_SO+A_relax (lam=0.1) = 2.0e-10 hartree
real spin-summed density-matrix change ratio lam=1 / lam=0.1: 99.92
first-order f from 3s3p 1P alone = 3.5372e-05
amplitude share, other singlets = -3.702 %
amplitude share, SI ground-state mixing = 1.479 %
amplitude share, 2c direct dipole d1 = 1.479 %
amplitude share, kernel relaxation = -0.566 %
f/lam^2 SI: formula 3.38172e-05, diagonalised 3.38173e-05
f/lam^2 2c: formula 3.34266e-05, self-consistent 3.34265e-05
SI ground shift = -17.620 cm^-1, second order -17.631 cm^-1
SI: 3P0 53535.11, 3P1 53674.24, 3P2 53955.28, 1P1 88477.95 cm^-1
SI: intervals 1-0 139.13, 2-1 281.04 cm^-1, ratio 2.0200
SI: f(3P1) = 3.3613e-05, f(1P1) = 2.25160
SI: wavelength 186.3 nm, rate 2.1531e+04 s^-1, lifetime 46.4 us
corrected SI: 3P0 53514.07, 3P1 53654.91, 3P2 53939.37, 1P1 88460.32 cm^-1
corrected SI: intervals 1-0 140.85, 2-1 284.45 cm^-1, ratio 2.0196
corrected SI: f(3P1) = 3.3212e-05, f(1P1) = 2.25119
corrected SI: wavelength 186.4 nm, rate 2.1259e+04 s^-1, lifetime 47.0 us
2c: 3P0 53515.31, 3P1 53655.87, 3P2 53939.72, 1P1 88460.87 cm^-1
2c: intervals 1-0 140.56, 2-1 283.86 cm^-1, ratio 2.0194
2c: f(3P1) = 3.3076e-05, f(1P1) = 2.25120
2c: wavelength 186.4 nm, rate 2.1172e+04 s^-1, lifetime 47.2 us
f(3P1) error versus 2c: SI 1.63 %
f(3P1) error versus 2c: corrected SI 0.41 %
f(3P1) error versus 2c: 2x2 model 5.80 %
all tests passed
```
